**Polarizability of a one-electron Dirac ion: response formulas against finite-field energies**

The program tests the result alpha Z^4 = (2/9) T_half + (4/9) T_three = (9/2)[1 − (28/27)a² + …] for the ground state of one electron bound to a fixed point nucleus. Here Z is the nuclear charge, a = Z/c in atomic units, and T_half and T_three are the radial response integrals of the p1/2 and p3/2 channels. It asserts that the p1/2 solution satisfies the original radial equations symbolically and that the p3/2 solution does so numerically at four radii for Z = 50. Independently, it discretizes the coupled Dirac equations in a finite field and asserts agreement with the formulas to a relative 10⁻⁵, for each channel and the total at Z = 50 and for the total at Z = 80 and at a = 0. The finite-field energies give a leading coefficient of 1.03704, against 28/27 = 1.037037. For every integer Z from 1 to 137 the program asserts that the ratio to 9/(2Z⁴) is below one and decreasing. For the one-electron tin ion the output shows a polarizability of 9.219 × 10⁻⁸ Å³, 13.6 percent below the nonrelativistic value. It also sizes nuclear extension, recoil and, roughly, radiative effects, all of which raise the polarizability.

## Program and output

```python
"""Static dipole polarizability of a one-electron Dirac ion (point nucleus).

Result under test, with a = Z/c (atomic units), gam = sqrt(1-a^2):
  alpha Z^4 = (2/9) T_half + (4/9) T_three = (9/2) (1 - (28/27) a^2 + ...)
T_half, T_three: radial response integrals of the p1/2 and p3/2 channels.
Scaled variables: x = Z r, energy / Z^2, field / Z^3, P = p, Q = a q.
kappa = -1, 1, -2 labels s1/2, p1/2, p3/2.
The independent road is the energy of the discretized Dirac equation
in a finite field.
"""
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse.linalg import splu
from scipy.special import eval_genlaguerre, gamma, lpmv, wrightomega

ALPHA_FS = const.fine_structure
BOHR = const.physical_constants["Bohr radius"][0] * 1e10       # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV


# ---------- derived formulas ----------
def channel_integrals(a):
    gam, lam = np.sqrt(1 - a * a), np.sqrt(4 - a * a)
    delta = lam - gam - 1
    n = np.arange(2000.0)
    t_half = gam * (gam + 1) * (2 * gam + 1) * (4 * gam + 5) / 8
    ratios = (delta + n) ** 2 / ((n + 1) * (2 * lam + 1 + n))
    weights = np.concatenate([[1.0], np.cumprod(ratios)[:-1]])
    series = np.sum(weights / (n + 2 + delta))
    front = (2 - gam) ** 2 * gamma(lam + gam + 2) ** 2
    front /= 8 * gamma(2 * gam + 1) * gamma(2 * lam + 1)
    t_three = (2 * gam + 1) * (2 * gam + 2) * (2 * gam + 3) / 8
    return t_half, t_three - front * series


def scaled_alpha(a):
    t_half, t_three = channel_integrals(a)
    return 2 * t_half / 9 + 4 * t_three / 9


def mean_square_radius(a):
    gam = np.sqrt(1 - a * a)
    return (2 * gam + 1) * (2 * gam + 2) / 4


def mean_excitation(a):
    return 2 * mean_square_radius(a) / 3 / scaled_alpha(a)


def relative_drop(func):
    """Coefficient k in func(a) = func(0) (1 - k a^2 + ...)."""
    def drop(a):
        return (1 - func(a) / func(0.0)) / a ** 2
    return (4 * drop(0.01) - drop(0.02)) / 3


# ---------- angular coefficients by quadrature ----------
def spinor(kappa, u):
    """Spherical spinor with m = 1/2 at azimuth zero, u = cos(theta)."""
    l = kappa if kappa > 0 else -kappa - 1
    y0 = np.sqrt((2 * l + 1) / (4 * np.pi)) * lpmv(0, l, u)
    y1 = np.sqrt((2 * l + 1) / (4 * np.pi * max(l * (l + 1), 1)))
    y1 = y1 * lpmv(1, l, u)
    big, small = np.sqrt((l + 1) / (2 * l + 1)), np.sqrt(l / (2 * l + 1))
    if kappa < 0:
        return np.array([big * y0, small * y1])
    return np.array([-small * y0, big * y1])


def cosine_matrix(kappas):
    u, w = np.polynomial.legendre.leggauss(16)
    f = [spinor(k, u) for k in kappas]
    return np.array([[2 * np.pi * np.sum(w * u * np.sum(g * h, axis=0))
                      for h in f] for g in f])


upper = cosine_matrix([-1, 1, -2])
lower = cosine_matrix([1, -1, 2])
assert np.allclose(upper, lower, atol=1e-13)
assert abs(upper[0, 1] ** 2 - 1 / 9) < 1e-13
assert abs(upper[0, 2] ** 2 - 2 / 9) < 1e-13


# ---------- discretized Dirac equation in a finite field ----------
def ground_level(a, kappas, field, cells, x_nucleus=0.0):
    """Scaled 1s energy; grid variable t = ln x + x, midpoint rule."""
    t = np.linspace(-14.0, 34.0, cells + 1)
    h = t[1] - t[0]
    x = np.real(wrightomega(t[:-1] + h / 2))
    dxdt = x / (1 + x)
    shape = (cells, cells + 1)
    average = sp.diags([0.5, 0.5], [0, 1], shape=shape)
    slope = sp.diags([-1 / h, 1 / h], [0, 1], shape=shape)
    potential = -1 / x
    if x_nucleus > 0:
        inside = -(3 - (x / x_nucleus) ** 2) / (2 * x_nucleus)
        potential = np.where(x < x_nucleus, inside, potential)
    size = len(kappas)
    one = np.eye(size)
    metric = np.kron(one, np.diag([1.0, a * a]))
    couple = np.kron(cosine_matrix(kappas), np.diag([1.0, 0.0]))
    couple = couple + np.kron(cosine_matrix([-k for k in kappas]),
                              np.diag([0.0, a * a]))

    def term(values, matrix):
        return sp.kron(sp.diags(values * dxdt) @ average, matrix)

    flat = np.ones(cells)
    ham = sp.kron(slope, np.kron(one, np.array([[0., -1.], [1., 0.]])))
    ham = ham + term(1 / x, np.kron(np.diag(kappas),
                                    np.array([[0., 1.], [1., 0.]])))
    ham = ham + term(potential, metric)
    ham = ham + term(flat, np.kron(one, np.diag([0.0, -2.0])))
    ham = ham + term(field * x, couple)
    left = np.zeros((size, 2 * size))
    right = np.zeros((size, 2 * size))
    for i, k in enumerate(kappas):
        if x_nucleus > 0:
            left[i, 2 * i:2 * i + 2] = [0, 1] if k < 0 else [1, 0]
        else:
            left[i, 2 * i:2 * i + 2] = [1, np.sqrt(k * k - a * a) - k]
        right[i, 2 * i] = 1
    first = sp.csr_matrix(([1.0], ([0], [0])), shape=(1, cells + 1))
    last = sp.csr_matrix(([1.0], ([0], [cells])), shape=(1, cells + 1))
    empty = sp.csr_matrix((size, 2 * size * (cells + 1)))
    ham = sp.vstack([sp.kron(first, left), ham, sp.kron(last, right)])
    overlap = sp.vstack([empty, term(flat, metric), empty]).tocsr()
    shift = -1 / (1 + np.sqrt(1 - a * a)) - 0.01
    solver = splu((ham - shift * overlap).tocsc())
    vec = np.ones(2 * size * (cells + 1))
    vec /= np.linalg.norm(vec)
    for _ in range(14):
        new = solver.solve(overlap @ vec)
        growth = vec @ new
        vec = new / np.linalg.norm(new)
    return shift + 1 / growth


def field_polarizability(a, kappas=(-1, 1, -2), cells=1200, x_nucleus=0.0):
    """Polarizability and energy, extrapolated in field and in grid step."""
    field, results = 0.003, []
    for m in (cells, 2 * cells):
        e = [ground_level(a, list(kappas), f, m, x_nucleus)
             for f in (0.0, field, 2 * field)]
        weak = 2 * (e[0] - e[1]) / field ** 2
        strong = 2 * (e[0] - e[2]) / (2 * field) ** 2
        results.append(np.array([(4 * weak - strong) / 3, e[0]]))
    return (4 * results[1] - results[0]) / 3


# ---------- p1/2 solution put into the original equations ----------
xs, gs = sy.symbols("x gamma", positive=True)
ss, a2 = 1 / (1 + gs), 1 - gs ** 2
ground = xs ** gs * sy.exp(-xs)
G = -(1 + gs) * (xs / 2 + (1 + 2 * gs) / 4) * ground
F = (gs * (1 + gs) * (1 + 2 * gs) / 4 - gs * xs ** 2 / 2) * ground
ps, qs = F + G, -ss * (F - G)
row1 = (ss - 1 / xs) * ps - sy.diff(qs, xs) + qs / xs + xs * ground
row2 = (sy.diff(ps, xs) + ps / xs - (1 / ss + a2 / xs) * qs
        - a2 * ss * xs * ground)
assert sy.simplify(sy.expand(row1 / ground)) == 0
assert sy.simplify(sy.expand(row2 / ground)) == 0


# ---------- p3/2 solution put into the original equations ----------
def p_three_half(a, x):
    gam, lam = np.sqrt(1 - a * a), np.sqrt(4 - a * a)
    delta = lam - gam - 1
    n = np.arange(600)
    ratios = (delta + n) / (n + 2 * lam + 1)
    coef = np.concatenate([[1.0], np.cumprod(ratios)[:-1]])
    coef = coef / (n + 2 + delta) / gamma(2 * lam + 1)
    coef *= -(2 - gam) * gamma(lam + gam + 2) * 2 ** (lam - gam - 2)
    poly = eval_genlaguerre(n, 2 * lam, 2 * x)
    dpoly = np.concatenate(
        [[0.0], -2 * eval_genlaguerre(n[1:] - 1, 2 * lam + 1, 2 * x)])
    env = x ** lam * np.exp(-x)
    g = env * np.sum(coef * poly)
    xdg = (lam - x) * g + x * env * np.sum(coef * dpoly)
    f = -(x ** (2 + gam) * np.exp(-x) - xdg + (x - gam) * g)
    return np.array([f + g, -(f - g) / (1 + gam)])


Z = 50
a = Z * ALPHA_FS
gam = np.sqrt(1 - a * a)
s = 1 / (1 + gam)
residual = 0.0
for x in (0.3, 1.0, 2.5, 6.0):
    h = 2e-3
    d = (8 * (p_three_half(a, x + h) - p_three_half(a, x - h))
         - p_three_half(a, x + 2 * h) + p_three_half(a, x - 2 * h)) / (12 * h)
    p, q = p_three_half(a, x)
    p0 = x ** gam * np.exp(-x)
    r1 = (s - 1 / x) * p - d[1] - 2 * q / x + x * p0
    r2 = d[0] - 2 * p / x - (1 / s + a * a / x) * q - a * a * s * x * p0
    residual = max(residual, abs(r1), abs(r2))
assert residual < 1e-6

# ---------- finite-field energies against the formulas ----------
t_half, t_three = channel_integrals(a)
num_half = field_polarizability(a, (-1, 1))[0]
num_three = field_polarizability(a, (-1, -2))[0]
num_all, num_level = field_polarizability(a)
num_coarse = field_polarizability(a, cells=600)[0]
assert abs(num_half / (2 * t_half / 9) - 1) < 1e-5
assert abs(num_three / (4 * t_three / 9) - 1) < 1e-5
assert abs(num_all / scaled_alpha(a) - 1) < 1e-5
assert abs(num_level + s) < 1e-6
a80 = 80 * ALPHA_FS
assert abs(field_polarizability(a80)[0] / scaled_alpha(a80) - 1) < 1e-5
num_zero = field_polarizability(0.0)[0]
assert abs(num_zero / 4.5 - 1) < 1e-5
drops = [(1 - field_polarizability(b)[0] / num_zero) / b ** 2
         for b in (0.1, 0.2)]
num_coefficient = (4 * drops[0] - drops[1]) / 3
assert abs(num_coefficient - 28 / 27) < 2e-3

# ---------- leading coefficients and sign for all Z ----------
k_half = relative_drop(lambda b: channel_integrals(b)[0])
k_three = relative_drop(lambda b: channel_integrals(b)[1])
k_total = relative_drop(scaled_alpha)
k_size = relative_drop(mean_square_radius)
k_stiff = -relative_drop(mean_excitation)
for value, target in ((k_half, 47 / 36), (k_three, 65 / 72),
                      (k_total, 28 / 27), (k_size, 7 / 12),
                      (k_stiff, 49 / 108)):
    assert abs(value - target) < 1e-6
all_z = np.array([scaled_alpha(z * ALPHA_FS) / 4.5 for z in range(1, 138)])
assert np.all(all_z < 1) and np.all(np.diff(all_z) < 0)


def density(x):
    return x ** (2 * gam) * np.exp(-2 * x)


second_moment = (quad(lambda x: x * x * density(x), 0, 40)[0]
                 / quad(density, 0, 40)[0])
assert abs(second_moment / mean_square_radius(a) - 1) < 1e-7

# ---------- effects left out ----------
MASS_NUMBER = 120
radius_fm = 1.2 * MASS_NUMBER ** (1 / 3)
x_nucleus = Z * radius_fm * 1e-5 / BOHR
size_alpha, size_level = field_polarizability(a, x_nucleus=x_nucleus)
nuc_alpha = size_alpha / num_all - 1
nuc_level = (size_level - num_level) / s
assert nuc_alpha > 0 and nuc_level > 0
conversion = nuc_alpha / nuc_level
qed_level = 8 * ALPHA_FS / (3 * np.pi) * a * a * np.log(1 / a ** 2)
qed_alpha = conversion * qed_level


def recoil(charge, mass_ratio):
    """Relative change of alpha; mass_ratio = electron mass / nuclear mass."""
    dipole = (1 + charge * mass_ratio) / (1 + mass_ratio)
    return (1 + mass_ratio) ** 3 * dipole ** 2 - 1


recoil_tin = recoil(Z, const.m_e / (MASS_NUMBER * const.atomic_mass))
recoil_h = recoil(1, const.m_e / const.m_p)

# ---------- printed numbers ----------
print(f"speed of light c = {1 / ALPHA_FS:.4f} atomic units")
print(f"drop coefficient p1/2 = {k_half:.6f} (47/36 = {47 / 36:.6f})")
print(f"drop coefficient p3/2 = {k_three:.6f} (65/72 = {65 / 72:.6f})")
print(f"drop coefficient total = {k_total:.6f} (28/27 = {28 / 27:.6f})")
print(f"same, from finite-field energies = {num_coefficient:.5f}")
print(f"part from contraction of <z^2> = {k_size:.6f}")
print(f"part from rise of mean excitation = {k_stiff:.6f}")
print("Z, a^2, alpha (angstrom^3), alpha/nonrel, leading law:")
for z in (1, 20, 50, 80):
    b = z * ALPHA_FS
    val = scaled_alpha(b)
    print(f"  {z:2d} {b * b:.6e} {val * BOHR ** 3 / z ** 4:.6e} "
          f"{val / 4.5:.7f} {1 - 28 * b * b / 27:.7f}")
print(f"alpha/nonrel at Z = 137: {all_z[-1]:.5f}")
print(f"tin ion Z = {Z}: a = {a:.6f}, gamma = {gam:.6f}")
print(f"lambda = {np.sqrt(4 - a * a):.6f}, "
      f"delta = {np.sqrt(4 - a * a) - gam - 1:.6f}")
print(f"T_half = {t_half:.6f}, T_three = {t_three:.6f} (nonrel 6.75)")
print(f"alpha Z^4 exact sum = {scaled_alpha(a):.7f} atomic units")
print(f"alpha Z^4 finite field = {num_all:.7f} atomic units")
print(f"shift on halving the grid step = {num_all - num_coarse:.1e}")
print(f"alpha = {scaled_alpha(a) / Z ** 4:.6e} bohr^3")
print(f"nonrel alpha = {4.5 * BOHR ** 3 / Z ** 4:.6e} angstrom^3")
print(f"relativistic drop = {100 * (1 - scaled_alpha(a) / 4.5):.3f} percent")
print(f"binding energy = {s * Z * Z * HARTREE:.1f} eV "
      f"(nonrel {Z * Z * HARTREE / 2:.1f} eV)")
print(f"rms radius = {np.sqrt(mean_square_radius(a)) * BOHR / Z:.6f} "
      f"angstrom (nonrel {np.sqrt(3) * BOHR / Z:.6f})")
print(f"mean excitation = {mean_excitation(a) * Z * Z * HARTREE:.1f} eV "
      f"(nonrel {mean_excitation(0.0) * Z * Z * HARTREE:.1f} eV)")
print(f"rough nuclear radius = {radius_fm * 1e-5:.2e} angstrom, "
      f"mass number {MASS_NUMBER}")
print(f"nuclear size: alpha {100 * nuc_alpha:+.4f} percent, "
      f"binding {-100 * nuc_level:+.4f} percent")
print(f"ratio of these two relative shifts (sizes) = {conversion:.2f}")
print(f"radiative, rough: binding {-100 * qed_level:+.2f} percent, "
      f"alpha {100 * qed_alpha:+.2f} percent")
print(f"recoil, tin ion: alpha {100 * recoil_tin:+.4f} percent")
print(f"recoil, hydrogen: alpha {100 * recoil_h:+.4f} percent")
print(f"relativity, hydrogen: alpha {100 * (all_z[0] - 1):+.5f} percent")
print(f"largest p3/2 equation residual = {residual:.1e}")
print("all assertions hold")
```

Running it gives:

```
speed of light c = 137.0360 atomic units
drop coefficient p1/2 = 1.305556 (47/36 = 1.305556)
drop coefficient p3/2 = 0.902778 (65/72 = 0.902778)
drop coefficient total = 1.037037 (28/27 = 1.037037)
same, from finite-field energies = 1.03704
part from contraction of <z^2> = 0.583333
part from rise of mean excitation = 0.453704
Z, a^2, alpha (angstrom^3), alpha/nonrel, leading law:
   1 5.325135e-05 6.667944e-01 0.9999448 0.9999448
  20 2.130054e-02 4.075855e-06 0.9779639 0.9779105
  50 1.331284e-01 9.218699e-08 0.8640398 0.8619409
  80 3.408087e-01 1.075262e-08 0.6604782 0.6465688
alpha/nonrel at Z = 137: 0.04500
tin ion Z = 50: a = 0.364868, gamma = 0.931059
lambda = 1.966436, delta = 0.035377
T_half = 5.611748, T_three = 5.942529 (nonrel 6.75)
alpha Z^4 exact sum = 3.8881791 atomic units
alpha Z^4 finite field = 3.8881785 atomic units
shift on halving the grid step = 5.3e-09
alpha = 6.221086e-07 bohr^3
nonrel alpha = 1.066930e-07 angstrom^3
relativistic drop = 13.596 percent
binding energy = 35228.6 eV (nonrel 34014.2 eV)
rms radius = 0.017594 angstrom (nonrel 0.018331)
mean excitation = 32233.4 eV (nonrel 30234.9 eV)
rough nuclear radius = 5.92e-05 angstrom, mass number 120
nuclear size: alpha +0.0192 percent, binding -0.0054 percent
ratio of these two relative shifts (sizes) = 3.55
radiative, rough: binding -0.17 percent, alpha +0.59 percent
recoil, tin ion: alpha +0.0462 percent
recoil, hydrogen: alpha +0.1635 percent
relativity, hydrogen: alpha -0.00552 percent
largest p3/2 equation residual = 1.9e-09
all assertions hold
```
